Half-Cycle Mass Gains in Alumina Atomic Layer Deposition

**Problem**

Alumina is grown by atomic layer deposition from trimethylaluminium, Al(CH3)3, written TMA below, and water. One cycle consists of a TMA pulse, a purge, a water pulse and a purge. Both pulses are long enough to saturate the surface. A microbalance records the mass of the surface after each purge. In steady growth an average of x = 1.5 methane molecules leave during the TMA half-cycle for each aluminium atom that stays.

The half-cycle gains m_A (TMA) and m_B (water) are the net changes of surface mass, in grams per mole of aluminium deposited in that cycle. A negative value is a loss.

(a) Derive m_A and m_B for steady growth as functions of x, and evaluate them for x = 1.5.

(b) Show which surface chemistry leads to x = 1.5. Use a model in which the TMA pulse ends when no hydroxyl group is left and the methyl coverage has reached a steric limit c.

(c) Convert the gains to ng/cm² for c = 5 methyl groups per nm².

(d) Find the gains in the first cycle on a surface that starts with half of the steady hydroxyl coverage.

(e) Suppose that 20% of the hydroxyls formed in the water half-cycle condense and release water before the next TMA pulse. Find the new steady x and the new gains. At what x does the water half-cycle leave the mass unchanged?

(f) Show how x follows from the measured gains without knowledge of the surface area.

**Solution**

**(a) The two gains**

Four assumptions define steady growth here. The film added per cycle has the composition AlO1.5 per aluminium atom. All carbon leaves as methane. The numbers of surface groups are the same at the start of every cycle. Water that leaves by condensation does so in the water half-cycle, which includes its purge.

Let one aluminium atom need w water molecules and release g methane molecules in a full cycle:

Al(CH3)3 + w H2O → AlO1.5 + g CH4

Carbon balance gives g = 3, and oxygen balance gives w = 1.5. Hydrogen supplies an independent check: there are 9 + 2 × 1.5 = 12 atoms on the left and 4 × 3 = 12 on the right. Hence

Al(CH3)3 + 1.5 H2O → AlO1.5 + 3 CH4

Surface groups do not appear in this equation because their numbers return to the same values after a cycle.

In the TMA half-cycle a surface hydroxyl gives its hydrogen to a methyl group. Methane leaves and the oxygen becomes bonded to aluminium. For each aluminium atom retained, one TMA molecule has arrived and x methane molecules have left:

m_A = M(TMA) − x M(CH4)

The hydroxyl oxygen was already on the surface and is not counted as a gain. The hydrogen it gave up is counted correctly, since the whole mass of CH4 is subtracted: three hydrogens and the carbon came from TMA, and the fourth came from the surface.

Of the three methyl groups brought in, 3 − x remain. They leave as methane in the water half-cycle, while a net 1.5 water molecules are taken up:

m_B = 1.5 M(H2O) − (3 − x) M(CH4)

Adding the two gains removes x:

m_A + m_B = M(TMA) + 1.5 M(H2O) − 3 M(CH4) = M(AlO1.5)

The last equality is the mass balance of the full-cycle reaction. Thus x determines how the film mass is divided between the half-cycles, but does not change the total per mole of aluminium.

The molar masses are M(TMA) = 72.087, M(CH4) = 16.043, M(H2O) = 18.015 and M(AlO1.5) = 50.980 g/mol. For x = 1.5,

m_A = 72.087 − 1.5 × 16.043 = 72.087 − 24.064 = 48.02 g/mol Al

m_B = 1.5 × 18.015 − 1.5 × 16.043 = 27.023 − 24.064 = 2.96 g/mol Al

The gains are therefore about 48 and 3 g per mole of aluminium. Their sum is 50.98 g/mol, the mass of AlO1.5, and their ratio is 16.2.

The water half-cycle contributes little mass although it supplies all the oxygen of the film. At x = 1.5 its gain can be written as

m_B = 1.5 [M(H2O) − M(CH4)]

Each water molecule that arrives is matched by a methane molecule that leaves, and the two differ by only about 2 g/mol.

**(b) Why 1.5**

A single aluminium atom releases a whole number of methane molecules, so 1.5 is an average. It results, for example, if half of the atoms release one and half release two. For two aluminium atoms the half-reactions can be written with whole numbers, a star marking surface species:

2 Al(CH3)3 + 3 OH* → Al2O3(CH3)3* + 3 CH4

Al2O3(CH3)3* + 3 H2O → Al2O3(OH)3* + 3 CH4

The three hydroxyls used in the first line are restored in the second.

This restoration fixes x. Suppose that water replaces every remaining methyl group by one hydroxyl and does nothing else. Per aluminium atom, x hydroxyls are used in the TMA half-cycle and 3 − x are made in the water half-cycle. Steady growth requires

3 − x = x, so x = 1.5

The saturation model shows how the surface reaches this state. Let h be the hydroxyl coverage before the TMA pulse and n the aluminium coverage added by it, both per unit area. The n molecules bring 3n methyl groups. Each of the h hydroxyls removes one of them as methane. The pulse ends with methyl coverage c, so

3n − h = c, and therefore n = (h + c)/3

The number of methane molecules released per aluminium atom is

x = h/n = 3h/(h + c)

Water then turns the c methyl groups into c hydroxyls, whatever h was. The next TMA pulse starts with h = c and gives

n = 2c/3, x = 3c/(2c) = 1.5

In this model the steady state is reached from the second cycle onward. The model is a mean-field count: any hydroxyl can react with any methyl group, and TMA can also adsorb without releasing methane as long as there is room for its methyl groups. It says nothing about reaction rates or about the arrangement of the groups.

As a test, adsorption and reaction events were drawn at random on a finite surface patch while the atoms on it were counted. Neither x nor the half-cycle masses were prescribed. The steady cycle gave x = 1.5000 and gains of 48.02 and 2.96 g/mol Al, in agreement with the formulas. This confirms the counting within the model; it does not show that a real surface obeys the model's rules.

**(c) Gains per unit area**

With c = 5 nm⁻², a round value chosen for the model, the aluminium added per cycle is

n = 2 × 5/3 = 3.333 nm⁻²

Since 1 nm⁻² = 10¹⁴ cm⁻², division by the Avogadro constant gives 0.5535 nmol/cm². One nmol multiplied by a molar mass in g/mol gives a mass in ng, so

TMA half-cycle: 0.5535 × 48.02 = 26.58 ng/cm²

water half-cycle: 0.5535 × 2.96 = 1.64 ng/cm²

These areal gains are proportional to c, whereas the molar gains do not depend on it. The area meant is the true surface area. On a rough sensor the mass per geometric area is larger by the ratio of the two areas, in both half-cycles alike.

**(d) The first cycle**

Now let the surface start with h = c/2. The model gives

n = (c/2 + c)/3 = c/2, x = (c/2)/(c/2) = 1

The expression for m_A required no steady state, because it counts what arrives and leaves in one half-cycle. It therefore still holds:

m_A = 72.087 − 16.043 = 56.04 g/mol Al

The expression for m_B did use the closed cycle, through the net uptake of 1.5 water molecules. Here 3 − x = 2 methyl groups per aluminium atom are exchanged for hydroxyls, and each exchange takes up one water molecule:

m_B = 2 × (18.015 − 16.043) = 3.94 g/mol Al

The steady formula with x = 1 would give −5.06 g/mol Al, which has the wrong sign. The difference of 9.0 g/mol is the mass of half a water molecule per aluminium atom, because the true uptake is 2 rather than 1.5.

The extra water is stored as hydroxyl groups. The hydroxyl coverage rises from c/2 to c while c/2 aluminium atoms are added, which is one additional hydroxyl per aluminium atom. Two hydroxyls correspond to one oxygen bridge plus one water molecule,

2 OH ↔ O + H2O

so one additional hydroxyl is equivalent to half a water molecule. The total gain in this cycle is 56.044 + 3.944 = 59.99 g/mol Al, about 9 g/mol above the mass of AlO1.5.

The same reasoning covers a film that permanently retains hydrogen. If q water equivalents per aluminium atom are buried as hydroxyls in every cycle, the net water uptake is 1.5 + q, and

m_B = (1.5 + q) M(H2O) − (3 − x) M(CH4)

The first cycle above corresponds to q = 0.5. For steady growth of AlO1.5, q = 0.

**(e) Condensation of hydroxyls**

Let y water molecules per deposited aluminium atom leave by the reaction 2 OH → O + H2O. Each removes two hydroxyls. The steady hydroxyl balance becomes

(3 − x) − 2y = x, so x = 1.5 − y

The exchange of methyl groups takes up 3 − x water molecules and condensation returns y of them. The net uptake is

3 − x − y = 3 − (1.5 − y) − y = 1.5

This agrees with the element balance in part (a), so the steady formula for m_B remains valid.

In the saturation model, let a fraction f of the c new hydroxyls condense. The next TMA pulse starts with h = (1 − f)c, and

n = [(1 − f)c + c]/3 = (2 − f)c/3

x = h/n = 3(1 − f)/(2 − f)

For f = 0 this returns 1.5. For f = 0.20,

x = 3 × 0.80/1.80 = 1.3333, y = 1.5 − 1.3333 = 0.1667

m_A = 72.087 − 1.3333 × 16.043 = 50.70 g/mol Al

m_B = 27.02 − 1.6667 × 16.043 = 27.02 − 26.74 = 0.28 g/mol Al

Per mole of aluminium, the TMA gain has risen by about 6% of its former value, while the water gain has fallen to about a tenth of its own. The slopes explain this:

dm_A/dx = −M(CH4), dm_B/dx = +M(CH4)

Both molar gains change by the same amount in opposite directions, but m_B is much smaller. A change of 0.1 in x shifts each gain by 1.6 g/mol, which is 3% of 48.02 but 54% of 2.96. A water gain near 3 g/mol is thus a sensitive sign that x is close to 1.5, provided that growth is steady, that the film is AlO1.5 and that no water leaves during the TMA half-cycle.

A microbalance records mass per area, which also depends on how much aluminium is added. At fixed c, condensation of 20% of the hydroxyls lowers n from 2c/3 to 0.6c, a fall of 10%. The TMA gain per area therefore falls by about 5%, although the molar gain rises. The water gain per area falls to about 9% of its former value.

The water half-cycle leaves the mass unchanged when m_B = 0:

1.5 M(H2O) = (3 − x) M(CH4)

x = 3 − 1.5 M(H2O)/M(CH4) = 3 − 27.023/16.043 = 1.3156

To find the corresponding condensed fraction, multiply the relation for x by 2 − f. This gives 2x − fx = 3 − 3f, and collecting the terms in f gives

f = (3 − 2x)/(3 − x) = 0.3688/1.6844 ≈ 0.22

Above this fraction the surface loses mass in the water half-cycle, although the film still gains oxygen. The simulated patch with f = 0.25 gave x = 1.2857 and m_B = −0.48 g/mol Al, as expected.

In the limit f → 1 the model gives x → 0. TMA then adsorbs without releasing methane, m_A approaches 72.09 g/mol, and m_B approaches 27.02 − 48.13 = −21.11 g/mol. This limit shows the bookkeeping rather than a likely growth regime, since it assumes that a surface without hydroxyls still takes up TMA until the methyl limit is reached.

The time at which water leaves also matters. If z water molecules per aluminium atom leave during the TMA half-cycle instead, m_A is lowered by z M(H2O). The water half-cycle must then take up 1.5 + z molecules net, so m_B is raised by the same amount. The sum is unchanged, but the division of mass is no longer enough to determine x; z must be known as well.

**(f) Finding x from the measured gains**

Define the share of the cycle mass gained in the TMA half-cycle:

F = m_A/(m_A + m_B)

The amount of aluminium per area multiplies both measured gains and cancels in F. So does any constant calibration factor of the balance. With m_A + m_B = M(AlO1.5),

F M(AlO1.5) = M(TMA) − x M(CH4)

x = [M(TMA) − F M(AlO1.5)]/M(CH4)

For F = 0.9420 this gives

x = (72.087 − 0.9420 × 50.980)/16.043 = 24.06/16.043 = 1.50

For the case with 20% condensation the simulated gains give F = 0.9944, from which x = 1.333 is recovered.

An error δF produces an error in x of

δx = −[M(AlO1.5)/M(CH4)] δF ≈ −3.2 δF

An absolute error of 0.01 in F therefore changes x by about 0.03. This estimate covers the measurement of F alone. Retained carbon, buried hydroxyls, an unsaturated pulse in a cycle that is not yet steady, or water leaving in the TMA half-cycle can violate the assumptions behind the inversion. A value of x obtained in this way is then an apparent one. If no carbon is retained, measuring the methane released in each half-cycle gives an independent check, because in steady growth the two amounts then stand in the ratio x : (3 − x), which is 1 : 1 for x = 1.5.

The molar masses, gains and simulated values are collected in the numerical output.

Calculated quantities

```
Molar mass of TMA: 72.087 g/mol
Molar mass of CH4: 16.043 g/mol
Molar mass of H2O: 18.015 g/mol
Molar mass of AlO1.5: 50.980 g/mol
H2O used per Al in a full cycle: 1.5
CH4 released per Al in a full cycle: 3.0
Steady cycle, x = 1.5
  CH4 mass lost in TMA half-cycle: 24.064 g/mol Al
  H2O mass taken up in water half-cycle: 27.023 g/mol Al
  TMA half-cycle gain: 48.02 g/mol Al
  water half-cycle gain: 2.96 g/mol Al
  sum of gains: 50.98 g/mol Al
  ratio of gains: 16.2
  share F gained in TMA half-cycle: 0.9420
  simulated x: 1.5000
  simulated TMA gain: 48.02 g/mol Al
  simulated water gain: 2.96 g/mol Al
Areal gains, x = 1.5
  chosen methyl cap: 5.0 per nm^2
  Al deposited per cycle: 3.333 per nm^2
  Al deposited per cycle: 0.5535 nmol/cm^2
  TMA half-cycle gain: 26.58 ng/cm^2
  water half-cycle gain: 1.64 ng/cm^2
First cycle, half of the steady OH coverage
  x from formula: 1.000, simulated: 1.000
  simulated TMA gain: 56.04 g/mol Al
  simulated water gain: 3.94 g/mol Al
  steady formula for water gain: -5.06 g/mol Al
Steady cycle with condensation
  condensed fraction of new OH: 0.20
  x from formula: 1.3333, simulated: 1.3333
  H2O lost by condensation per Al: 0.1667
  TMA half-cycle gain: 50.70 g/mol Al
  water half-cycle gain: 0.28 g/mol Al
  share F from simulation: 0.9944
  x recovered from F: 1.3333
x at which the water gain vanishes: 1.3156
Condensed fraction 0.25: simulated x 1.2857
  simulated water gain: -0.48 g/mol Al
```
